# Static Lattice Permittivity from Born Charges and Zone-Centre Phonons, part 2

The problem is the static relative permittivity $\varepsilon^0$ of an insulating crystal with fixed cell shape, and how it follows from the zone-centre optical vibrations. Formulas are in SI units, with $\varepsilon_{\rm vac}$ the vacuum permittivity. In numerical work, charges are in units of the elementary charge $e$, masses are in atomic mass units u, and mode frequencies are quoted in cm$^{-1}$.

For $N$ ions per cell of volume $\Omega$, $u$ is the column of $3N$ ionic displacements, $f$ the forces on the ions and $\mathbf E$ the macroscopic field. $K$ is the force-constant matrix at $\mathbf E=0$, $M$ the diagonal mass matrix, $Z$ the $3N\times3$ matrix of Born charges (dipole per unit displacement at zero field), and $\varepsilon^\infty$ the clamped-ion permittivity. The matrix $D=M^{-1/2}KM^{-1/2}$ has orthonormal eigenvectors $v_m$ and eigenvalues $\omega_m^2$; the mode charge is $\mathbf q_m=Z^TM^{-1/2}v_m$. The response is

$$
f=-Ku+Z\mathbf E,\qquad
\varepsilon^0=\varepsilon^\infty+\frac{1}{\varepsilon_{\rm vac}\Omega}\sum_m\frac{\mathbf q_m\mathbf q_m^T}{\omega_m^2}.
\tag{16}
$$

Acoustic modes carry no charge and are omitted; determinants and inverses of $D$ are taken in the optical space. With $T$ a stack of $N$ unit matrices of size three, describing uniform translations,

$$
KT=0,\qquad Z^TT=0\quad\Longleftrightarrow\quad\sum_iZ_{i\alpha,a}=0 .
\tag{8}
$$

Section 7 showed that the total lattice sum in (16) does not depend on the masses at fixed springs and charges, though individual terms may.

The frequencies $\omega_m$ of polar modes are transverse (TO). For a long-wavelength vibration with wavevector along the unit vector $\mathbf n$, the field lies along $\mathbf n$ and the displacement field has component $D_n=0$. With $z=Z\mathbf n$ and $\varepsilon_n=\mathbf n^T\varepsilon\,\mathbf n$, the force constants become

$$
K_L=K+\frac{zz^T}{\varepsilon_{\rm vac}\Omega\varepsilon_n^\infty}.
\tag{18}
$$

The added stiffness raises the frequency of a longitudinal (LO) polar vibration.

### 10. Relation between the two sets of frequencies

Let $w=M^{-1/2}z$ and $g=1/(\varepsilon_{\rm vac}\Omega\varepsilon_n^\infty)$. The dynamical matrix at $D_n=0$ is $D_L=D+gww^T$. Factoring out $D$ gives

$$
\det D_L=\det D\;\det(1+gD^{-1}ww^T).
$$

The matrix $D^{-1}ww^T$ has rank one, and its only possibly nonzero eigenvalue is $a=w^TD^{-1}w$. The last determinant is thus $1+ga$. Expanding $w$ in the modes gives $a=\sum_m(\mathbf n\cdot\mathbf q_m)^2/\omega_m^2$, so (16) implies

$$
ga=\frac{\varepsilon_n^0-\varepsilon_n^\infty}{\varepsilon_n^\infty},
\qquad
\frac{\prod_m\omega_{L,m}^2}{\prod_m\omega_m^2}=\frac{\varepsilon_n^0}{\varepsilon_n^\infty}.
\tag{19}
$$

This is the Lyddane–Sachs–Teller relation for several modes. The numerator contains all optical frequencies for direction $\mathbf n$, including those the field leaves unchanged.

The frequencies at $D_n=0$ also have a static sum, but it gives the inverse permittivity. Direct multiplication shows that $D_L(D^{-1}w)=(1+ga)w$, and therefore $w^TD_L^{-1}w=a/(1+ga)$. Consequently

$$
\frac1{\varepsilon_n^\infty}-\frac{w^TD_L^{-1}w}{\varepsilon_{\rm vac}\Omega(\varepsilon_n^\infty)^2}
=\frac1{\varepsilon_n^\infty}\left(1-\frac{ga}{1+ga}\right)
=\frac1{\varepsilon_n^\infty(1+ga)}=\frac1{\varepsilon_n^0}.
\tag{20}
$$

Here $w^TD_L^{-1}w$ is again a sum of squared mode charges over squared frequencies, now those of $D_L$.

### 11. A crystal with several polar modes

A model with three ions per cell shows the separate contributions. Its parameters are round numbers and represent no material. Each ion is a core joined to an electronic shell. The core charges are $6,1,1$ and the shell charges $-2,-3,-3$, in units of $e$. Springs between the shells hold the ions together and include a cubic energy term. The cell volume is $60$ Å$^3$, and the masses are $48$, $16$ and $16$ u. The $xx$ contributions are:

| Mode | Frequency (cm$^{-1}$) | $q_x^2$ ($e^2$/u) | Part of $\varepsilon_{xx}$ |
|---:|---:|---:|---:|
| 1 | 234.5 | 0.2338 | 3.487 |
| 2 | 244.7 | 0.0129 | 0.176 |
| 3 | 268.2 | 0.0317 | 0.362 |
| 4 | 378.5 | 0.0073 | 0.042 |
| 5 | 389.9 | 0.0481 | 0.259 |
| 6 | 440.7 | 0.2449 | 1.034 |

Modes 1 and 6 have nearly equal squared charges. Their contributions should stand in the ratio

$$
\frac{0.2338}{0.2449}\left(\frac{440.7}{234.5}\right)^2=3.37,
$$

which agrees with $3.487/1.034=3.37$. Mode 2 is almost as soft as mode 1 but contributes little, because its charge along $x$ is small.

The lattice sum is $5.360$. With the clamped-ion value $3.043$, the static permittivity is $8.403$. A separate calculation applied fields of $\pm0.01$ MV/cm, let ions and shells relax together under the full anharmonic forces, and took the slope of the dipole. It also gave $8.403$.

Changing the masses to $90$, $16$ and $24$ u at fixed springs and charges lowers the first frequency to $188.5$ cm$^{-1}$. The lattice sum remains $5.360$, as Section 7 requires. For a wavevector along $(1,2,2)$, both sides of the second relation in (19) are $2.760$.

### 12. Rutile along its fourfold axis

Rutile TiO$_2$ has two Ti and four O ions per cell. Symmetry reduces its response along the tetragonal $c$ axis to one optical mode.

Every ion lies on a mirror plane perpendicular to $c$. Reflection reverses displacements along $c$ and preserves those in the plane, so the two kinds do not mix. Fourfold screw rotations about $c$ preserve the direction of a field along $c$. They interchange the two Ti sites, and repeated application carries any O site into the other three. The response must share this symmetry: both Ti ions move by one distance and all four O ions by another. Of these two free distances, one combination is a uniform translation. The other is the single polar optical mode.

Let the Ti Born charge along $c$ be $Ze$, where $Z$ is now a number. The sum rule $2Z+4Z_{\rm O}=0$ gives $Z_{\rm O}=-Z/2$. The vector $w$ lies in the symmetric space and is orthogonal to the translation, so it is parallel to the mode's eigenvector. The squared mode charge is therefore $w^Tw$:

$$
q^2=e^2\left[\frac{2Z^2}{M_{\rm Ti}}+\frac{4(Z/2)^2}{M_{\rm O}}\right]
=Z^2e^2\left(\frac2{M_{\rm Ti}}+\frac1{M_{\rm O}}\right).
\tag{21}
$$

For a field along $a$ the pattern is less restricted. A spring network built on the rutile positions, with springs up to $3.1$ Å and scalar charges of $7.5e$ and $-3.75e$, had three polar frequencies along $a$ and one along $c$.

### 13. Numbers for the $c$ axis

The inputs are rough typical values: cell lengths $a=0.459$ nm and $c=0.296$ nm, $Z=7.5$, $\varepsilon_c^\infty=8.0$ and a transverse frequency of $170$ cm$^{-1}$. The cell volume is $0.06236$ nm$^3$. With masses $47.867$ and $15.999$ u, (21) gives

$$
q^2=7.5^2\left(\frac2{47.867}+\frac1{15.999}\right)\frac{e^2}{\rm u}=5.866\,\frac{e^2}{\rm u}
=9.07\times10^{-11}\ {\rm C^2/kg}.
$$

The angular frequency is $2\pi c_0\times170$ cm$^{-1}=3.202\times10^{13}$ s$^{-1}$, where $c_0$ is the speed of light. Hence

$$
\varepsilon_c^0-\varepsilon_c^\infty=
\frac{9.07\times10^{-11}}{(8.854\times10^{-12})(6.236\times10^{-29})(3.202\times10^{13})^2}
\approx160 ,
\tag{22}
$$

with all quantities in SI units. The static permittivity is about $168$. At $340$ cm$^{-1}$, with charge and volume unchanged, the lattice part would be $40$, one quarter as large.

For a single mode, (19) gives the longitudinal frequency

$$
\omega_{LO}=\omega_{TO}\sqrt{\varepsilon_c^0/\varepsilon_c^\infty},
\qquad 170\sqrt{168.2/8.0}\approx779\ {\rm cm^{-1}} .
$$

Using this frequency in (16) would make the lattice part too small by a factor of $21$.

### 14. A gate film

Take a $5$ nm rutile film with its $c$ axis normal to the gate and a sheet of $10^{13}$ electrons per cm$^2$ in the silicon. If fixed interface charge and depletion charge are neglected, the displacement field equals in magnitude the electron charge per area, $D=1.602$ $\mu$C/cm$^2$. The field in the film is

$$
E=\frac{D}{\varepsilon_{\rm vac}\varepsilon_c^0}
=\frac{1.602\times10^{-2}}{(8.854\times10^{-12})(168.2)}\ {\rm V/m}
=0.108\ {\rm MV/cm}.
$$

The ionic dipole per cell is $2Zex$, where $x$ is the displacement of Ti relative to O. Equating it to $\varepsilon_{\rm vac}\Omega(\varepsilon_c^0-\varepsilon_c^\infty)E$ gives $x=0.00040$ nm.

The equivalent oxide thickness (EOT) is the SiO$_2$ thickness of equal capacitance. With an SiO$_2$ permittivity of $3.9$, the film contributes $5\times3.9/168.2=0.116$ nm. With the ions clamped it would contribute $2.44$ nm.

The rest of the gate stack can matter more than the film. A $0.5$ nm SiO$_2$ interlayer adds $0.5$ nm. If the silicon charge is treated as a sheet at a fixed depth of $1$ nm below the interface, it adds $1\times3.9/11.7=0.333$ nm. This is a rough estimate: in a real inversion layer the depth and the occupied electron levels change with the charge, which alters the capacitance. The total, a capacitance-equivalent thickness, is $0.95$ nm for the fixed sheet. A self-consistent effective-mass treatment of a (100) inversion layer at this density and $300$ K puts the silicon share near $0.4$ nm and the total near $1.0$ nm.

### 15. Comparison with real films and limits of the estimate

Bulk rutile has a $c$-axis permittivity of roughly 170 near room temperature, close to the model value. Since the inputs were typical of rutile, this shows their consistency and is not a prediction from first principles. A film in a device need not be an oriented rutile crystal, as assumed here. Even if it is, strain and interfaces can shift the soft mode in so thin a film, and its permittivity can then differ from the bulk value. Thin TiO$_2$ films can be amorphous or anatase, with permittivities of a few tens. A value near 40 would raise the film's share of the EOT to about $0.5$ nm.

Orientation matters even in rutile. Take a rough $a$-axis permittivity of $90$ and many randomly oriented grains. A uniform trial electric field in the energy principle gives an upper bound, the mean permittivity $(2\times90+168.2)/3=116$. A uniform trial displacement field gives a lower bound, the inverse of the mean inverse permittivity, $107$.

Temperature enters through the mode frequency. If it rises by a rough $4\times10^{-4}$ per kelvin, warming from $300$ to $400$ K raises it by 4%. At fixed mode charge, volume and $\varepsilon_c^\infty$, the permittivity falls from $168$ to $156$.

To size nonlinearity, assume a restoring force proportional to $x[1+(x/x_0)^2]$ with $x_0=0.010$ nm. This scale is an assumption, not a measured property. Thermal motion is left out: a harmonic $170$ cm$^{-1}$ oscillator with the reduced mass of one cell has a root-mean-square $x$ of $0.008$ nm at $300$ K, comparable with $x_0$, so the frequency and $x_0$ must be read as thermally averaged values. The displacement then falls by $0.16$% at the film's field and by $9.9$% at $1$ MV/cm, relative to linear response at the same field. A small-signal capacitance follows the slope $dx/dE$, which is reduced by the factor $1/[1+3(x/x_0)^2]$, a loss of $0.47$% and $25$% at these fields.

The permittivity does not determine leakage or breakdown. At the same $D$ the SiO$_2$ interlayer carries $4.64$ MV/cm, against a rough breakdown field of $10$ MV/cm. The film's $0.108$ MV/cm compares with a rough $1$ MV/cm for TiO$_2$. For a rectangular barrier of $3$ eV and an electron mass of $0.5m_e$, the tunnelling factor through the interlayer is $e^{-2\kappa t}=1.9\times10^{-3}$, where $\kappa$ is the decay constant of the wavefunction and $t=0.5$ nm. This is the exponential alone; the prefactor, which depends on the electron energy and the masses on both sides, can change the transmission several-fold. A TiO$_2$ conduction-band edge only $0.1$ eV above that of silicon gives a Boltzmann factor of $0.021$ at $300$ K when no voltage drops across the interlayer and the electrons are nondegenerate at the silicon band edge. At $10^{13}$ cm$^{-2}$ neither condition holds: in a (100) inversion layer the lowest electron level lies about $0.2$ eV above the band edge at the interface, with the Fermi level above it. At the $D$ used here the interlayer drops $4.64$ MV/cm $\times\,0.5$ nm $=0.23$ V. For electrons drawn from the silicon towards the gate, this lowers the TiO$_2$ band edge by more than $0.1$ eV and removes that barrier. With these rough barriers, the soft polar mode adds capacitance, but the TiO$_2$ film adds no barrier of its own against electron leakage at this $D$.

## Numbers as computed

```
CORE-SHELL CRYSTAL (round model parameters)
cell volume 60 A^3; masses [48. 16. 16.] u
mode: frequency cm^-1, qx^2 e^2/u, part of eps_xx
  1: 234.5, 0.2338, 3.4869
  2: 244.7, 0.0129, 0.1763
  3: 268.2, 0.0317, 0.3618
  4: 378.5, 0.0073, 0.0418
  5: 389.9, 0.0481, 0.2592
  6: 440.7, 0.2449, 1.0343
clamped-ion eps_xx: 3.0426
lattice eps_xx, mode sum: 5.3603
static eps_xx, mode formula: 8.4029
static eps_xx, direct relaxation: 8.4029
changed masses: [90. 16. 24.] u
lowest mode then: 188.5 cm^-1
lattice eps_xx then: 5.3603
product of (LO/TO)^2 along (1,2,2): 2.7599
static/clamped eps along (1,2,2): 2.7599
RUTILE TiO2, c AXIS (rough typical inputs)
a, c: 0.459, 0.296 nm; O parameter 0.305
cell volume: 0.06236 nm^3
masses Ti, O: 47.867, 15.999 u
Born charges Ti, O: 7.50, -3.75 e
clamped-ion permittivity: 8.0
polar frequencies along c, a: 1, 3
squared mode charge: 5.866 e^2/u
TO frequency: 170 cm^-1
lattice permittivity: 160.2
same at 340 cm^-1: 40.0
static permittivity: 168.2
LO frequency: 779 cm^-1
GATE FILM AND NEGLECTED EFFECTS (rough inputs)
sheet density: 1e+13 cm^-2
charge density: 1.602 uC/cm2
field in TiO2: 0.1076 MV/cm
Ti-O sublattice shift: 0.000396 nm
film 5 nm, SiO2 permittivity 3.9
film EOT: 0.116 nm; ions clamped: 2.438 nm
SiO2 interlayer adds: 0.50 nm EOT
Si permittivity 11.7, centroid 1.0 nm
Si charge centroid adds: 0.333 nm EOT
total EOT: 0.949 nm
a-axis permittivity, rough input: 90
polycrystal bounds: 106.5 to 116.1
mode hardening input: 4.0e-04 per K
static permittivity at 400 K, from 300 K: 156.1
assumed anharmonic scale: 0.010 nm
lattice loss at film field: 0.156 %
lattice loss at 1 MV/cm: 9.9 %
breakdown inputs TiO2, SiO2: 1, 10 MV/cm
field in SiO2 interlayer: 4.64 MV/cm
SiO2 barrier 3.0 eV, mass 0.5 m_e
interlayer tunnelling factor: 1.9e-03
TiO2 barrier 0.1 eV, 300 K factor: 0.021
```
